# Resistance increase from a saturated, liner-bridged void in a copper line: a numerical check

```python
"""Saturated cathode void in a copper line, bridged by a conducting liner.
Result under test, to first order in void length / line length:
  dR/R0 = (r_l/r_c) * [sigma_T/B + Z e rho_c j L/(2 B Omega)],
with wind-driven part Z e rho_l A_c j L/(2 B Omega A_l).
r_l, r_c: liner and copper resistance per length (resistivity/area);
sigma_T: initial tension; B: effective modulus; Z: effective charge number;
j: copper current density; L: line length; Omega: atomic volume.
Internal quantities are in SI units, except the activation energy in eV. Material inputs are rough values.
"""
import numpy as np
from scipy.constants import e, k
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough inputs for a narrow copper line in an accelerated test
L, j, T = 50e-6, 0.6e10, 573.0
width, height, t_liner = 100e-9, 200e-9, 5e-9
rho_c, rho_l = 4.0e-8, 200e-8
Z, Omega, B, sigma_T = 1.0, 0.0118e-27, 20e9, 50e6
D, E_act = 6e-17, 0.9
T_use, rho_c_use, sigma_T_use = 378.0, 2.7e-8, 200e6
heat_loss = 2.0  # W/(m K), line to surroundings

copper_width = width - 2 * t_liner
copper_height = height - t_liner
A_c = copper_width * copper_height
A_l = width * height - A_c
r_l, r_c = rho_l / A_l, rho_c / A_c
r_0 = r_l * r_c / (r_l + r_c)


def transport(j_, L_, tension, rho, cells=100):
    """Time integration; returns void fraction, last-cell stress, decay time."""
    h = L_ / cells
    grad = np.zeros((cells + 1, cells))
    grad[0, 0] = 2 / h                      # zero stress at the void surface
    for i in range(1, cells):
        grad[i, i], grad[i, i - 1] = 1 / h, -1 / h
    force = np.full(cells + 1, Z * e * rho * j_)
    force[-1] = 0.0                         # blocked anode
    mobility = D / (k * T)
    div = (np.eye(cells, cells + 1, 1) - np.eye(cells, cells + 1)) / h
    M = B * mobility * Omega * div @ grad
    source = B * mobility * div @ force
    dt = 0.02 * L_**2 * k * T / (D * B * Omega)
    step = np.linalg.inv(np.eye(cells) - dt * M)
    stress, void = np.full(cells, tension), 0.0
    for _ in range(600):
        stress = step @ (stress + dt * source)
        void += dt * mobility * (Omega * grad[0] @ stress + force[0])
    decay = -1 / np.max(np.linalg.eigvalsh((M + M.T) / 2))
    return void / L_, stress[-1], decay


def network(void, L_, rl, rc, coupling, cells=400):
    """Fractional resistance increase from a copper rail and a liner rail."""
    x = np.r_[0.0, np.geomspace(0.02e-9, L_ - void, cells)]
    dx = np.diff(x)
    n = len(dx)                             # final node is grounded
    G = np.zeros((2 * n, 2 * n))
    for rail, r in enumerate((rl, rc)):
        for i in range(n):
            a, c = rail * n + i, 1 / (r * dx[i])
            G[a, a] += c
            if i + 1 < n:
                G[a + 1, a + 1] += c
                G[a, a + 1] -= c
                G[a + 1, a] -= c
    share = dx / 2
    share[1:] += dx[:-1] / 2
    for i in range(n):
        c = coupling * share[i]
        G[i, i] += c
        G[n + i, n + i] += c
        G[i, n + i] -= c
        G[n + i, i] -= c
    current = np.zeros(2 * n)
    current[0] = 1.0                        # current arrives in the liner
    R = rl * void + np.linalg.solve(G, current)[0]
    R0 = L_ * rl * rc / (rl + rc)
    return R / R0 - 1


# Derived formulas for the example
G_stress = Z * e * rho_c * j / Omega
f_wind = G_stress * L / (2 * B)
f_thermal = sigma_T / B
f_total = f_wind + f_thermal
void_length = f_total * L
ratio = r_l / r_c
wind = Z * e * rho_l * A_c * j * L / (2 * B * Omega * A_l)
thermal, total = ratio * f_thermal, ratio * f_total
decay_time = 4 * L**2 * k * T / (np.pi**2 * D * B * Omega)

# Void growth, stress profile and decay time from the transport equation
f_num, last_stress, decay_num = transport(j, L, sigma_T, rho_c)
assert abs(f_num / f_total - 1) < 1e-6
assert abs(last_stress / (-G_stress * L * (1 - 0.5 / 100)) - 1) < 1e-6
assert abs(decay_num / decay_time - 1) < 1e-3   # spatial mesh error

# Line resistance from the network; strong coupling is the ideal contact
contact_width = copper_width + 2 * copper_height
coupling = contact_width / (rho_l * t_liner / 2)
strong = 1e4 * coupling
assert abs(network(void_length, L, r_l, r_c, strong) / total - 1) < 1e-3


def numerical_wind(j_, L_, rho):
    """Wind part from transport and network, without the derived formulas."""
    rc = rho / A_c
    with_wind = transport(j_, L_, sigma_T, rho)[0] * L_
    no_wind = transport(0.0, L_, sigma_T, rho)[0] * L_
    return (network(with_wind, L_, r_l, rc, strong)
            - network(no_wind, L_, r_l, rc, strong))


wind_num = numerical_wind(j, L, rho_c)
wind_same_product = numerical_wind(2 * j, L / 2, rho_c)
wind_double = numerical_wind(2 * j, L, rho_c)
wind_other_rho = numerical_wind(j, L, rho_c_use)
assert abs(wind_num / wind - 1) < 1e-3
assert abs(wind_same_product / wind_num - 1) < 1e-3
assert abs(wind_double / wind_num - 2) < 2e-3
assert abs(wind_other_rho / wind_num - 1) < 1e-3

# Finite current transfer from liner to copper
transfer = 1 / np.sqrt(coupling * (r_l + r_c))
extra = r_l**2 * transfer / (r_l + r_c) / (r_0 * L)
net_400 = network(void_length, L, r_l, r_c, coupling, 400)
net_800 = network(void_length, L, r_l, r_c, coupling, 800)
assert abs((net_800 - total) / extra - 1) < 0.02   # graded mesh error
mesh_shift = abs(net_800 - net_400)
assert mesh_shift < 1e-3 * total


# Atom balance with finite void length and exponential density response
def nonlinear_fraction(scale):
    def balance(f):
        atoms = quad(lambda y: np.exp(scale * (f_thermal + 2 * f_wind * y)),
                     0, 1 - f, epsabs=1e-13, epsrel=1e-13)[0]
        return atoms - 1
    return brentq(balance, 0, 0.2, xtol=1e-14)


f_nonlinear = nonlinear_fraction(1.0)
error_full = f_nonlinear - f_total
error_half = nonlinear_fraction(0.5) - 0.5 * f_total
assert abs(error_full / error_half - 4) < 0.1      # error is second order

# Void front tilted by 45 degrees at unchanged void volume; each liner
# cross-section is taken as one equipotential, which overstates the change
assert void_length > copper_height / 2
ramp = quad(lambda y: 1 / (1 / r_l + y / r_c) - r_0, 0, 1, limit=200)[0]
tilted = ((void_length - copper_height / 2) * (r_l - r_0)
          + copper_height * ramp) / (r_0 * L)

# Liner heating: local upper bound and a heat-flow solution
current = j * A_c * (1 + r_c / r_l)
heat_bound = current**2 * r_l / heat_loss
lorenz = np.pi**2 / 3 * (k / e)**2
cells = 4000
dx = (void_length + 15e-6) / cells
in_void = (np.arange(cells) + 0.5) * dx < void_length
conduct = np.where(in_void, lorenz * T / r_l, lorenz * T / r_0)
link = 2 / (1 / conduct[:-1] + 1 / conduct[1:]) / dx**2
bands = np.zeros((3, cells))
bands[0, 1:], bands[2, :-1] = -link, -link
bands[1] = heat_loss
bands[1, :-1] += link
bands[1, 1:] += link
power = current**2 * np.where(in_void, r_l, r_0)
heating = solve_banded((1, 1), bands, power).max()
assert 0 < heating < heat_bound

# Temperature of use
ratio_use = r_l / (rho_c_use / A_c)
thermal_use = ratio_use * sigma_T_use / B
D_use = D * np.exp(-E_act * e / k * (1 / T_use - 1 / T))
decay_use = 4 * L**2 * k * T_use / (np.pi**2 * D_use * B * Omega)
day, year = 86400.0, 365.25 * 86400.0


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Line length", L * 1e6, "um")
show("Copper current density", j * 1e-10, "MA/cm2")
show("Product jL", j * L * 1e-2, "A/cm")
show("Test temperature", T, "K")
show("Trench width", width * 1e9, "nm")
show("Trench height", height * 1e9, "nm")
show("Liner thickness", t_liner * 1e9, "nm")
show("Copper area", A_c * 1e18, "nm2", 5)
show("Liner area", A_l * 1e18, "nm2")
show("Copper resistivity, rough", rho_c * 1e8, "uohm cm")
show("Liner resistivity, rough", rho_l * 1e8, "uohm cm")
show("Effective charge number Z, rough", Z, "(no unit)")
show("Atomic volume", Omega * 1e27, "nm3")
show("Effective modulus B, rough", B * 1e-9, "GPa")
show("Initial tension, rough", sigma_T * 1e-6, "MPa")
show("Stress gradient G", G_stress * 1e-12, "MPa/um")
show("Anode stress", -G_stress * L * 1e-6, "MPa")
show("Wind void fraction", 100 * f_wind, "%")
show("Thermal void fraction", 100 * f_thermal, "%")
show("Wind void length", f_wind * L * 1e9, "nm")
show("Total void length", void_length * 1e9, "nm")
show("Ratio r_l/r_c", ratio, "(no unit)")
show("Intact line resistance", r_0 * L, "ohm")
show("Wind-driven dR/R0, formula", 100 * wind, "%")
show("Wind-driven dR/R0, numerical", 100 * wind_num, "%")
show("Same jL, half length, numerical", 100 * wind_same_product, "%")
show("Double j, numerical", 100 * wind_double, "%")
show("Copper resistivity 2.7 uohm cm at fixed Z, numerical", 100 * wind_other_rho, "%")
show("Thermal dR/R0", 100 * thermal, "%")
show("Total dR/R0", 100 * total, "%")
show("Wind dR/R0 per 1000 A/cm", 100 * wind / (j * L) * 1e5, "%")
show("jL for 10 % wind increase", 0.1 * j * L / wind * 1e-2, "A/cm")
show("Wind dR/R0 if B is halved", 200 * wind, "%")
show("Nonlinear change of void length", 100 * error_full / f_total, "%", 3)
show("Liner-copper transfer length, rough two-rail estimate", transfer * 1e9, "nm", 3)
show("Transfer change of total dR, rough two-rail estimate", 100 * extra / total, "%", 3)
show("Network mesh shift in dR/R0", 100 * mesh_shift, "% points", 2)
show("45 degree front change of total dR, equipotential slices (upper bound in size)", 100 * (tilted / total - 1), "%", 3)
show("Liner current density", current / A_l * 1e-10, "MA/cm2", 3)
show("Heat loss per length and kelvin, rough", heat_loss, "W/(m K)")
show("Liner heating, upper bound", heat_bound, "K", 3)
show("Liner heating, heat-flow solution", heating, "K", 3)
show("Effective diffusivity at test, rough", D * 1e4, "cm2/s")
show("Activation energy, rough", E_act, "eV")
show("Slowest decay time at test", decay_time / day, "days", 3)
show("Use temperature", T_use, "K")
show("Copper resistivity at use, rough", rho_c_use * 1e8, "uohm cm")
show("Initial tension at use, rough", sigma_T_use * 1e-6, "MPa")
show("Thermal dR/R0 at use, if saturated", 100 * thermal_use, "%")
show("Slowest decay time at use", decay_use / year, "years", 3)
print("no test failed")
```

Running it gives:

```
Line length: 50 um
Copper current density: 0.6 MA/cm2
Product jL: 3000 A/cm
Test temperature: 573 K
Trench width: 100 nm
Trench height: 200 nm
Liner thickness: 5 nm
Copper area: 17550 nm2
Liner area: 2450 nm2
Copper resistivity, rough: 4 uohm cm
Liner resistivity, rough: 200 uohm cm
Effective charge number Z, rough: 1 (no unit)
Atomic volume: 0.0118 nm3
Effective modulus B, rough: 20 GPa
Initial tension, rough: 50 MPa
Stress gradient G: 3.259 MPa/um
Anode stress: -162.9 MPa
Wind void fraction: 0.4073 %
Thermal void fraction: 0.25 %
Wind void length: 203.7 nm
Total void length: 328.7 nm
Ratio r_l/r_c: 358.2 (no unit)
Intact line resistance: 113.6 ohm
Wind-driven dR/R0, formula: 145.9 %
Wind-driven dR/R0, numerical: 145.9 %
Same jL, half length, numerical: 145.9 %
Double j, numerical: 291.8 %
Copper resistivity 2.7 uohm cm at fixed Z, numerical: 145.9 %
Thermal dR/R0: 89.54 %
Total dR/R0: 235.4 %
Wind dR/R0 per 1000 A/cm: 48.63 %
jL for 10 % wind increase: 205.6 A/cm
Wind dR/R0 if B is halved: 291.8 %
Nonlinear change of void length: -0.689 %
Liner-copper transfer length, rough two-rail estimate: 3.57 nm
Transfer change of total dR, rough two-rail estimate: 1.09 %
Network mesh shift in dR/R0: 0.00015 % points
45 degree front change of total dR, equipotential slices (upper bound in size): -28.9 %
Liner current density: 4.31 MA/cm2
Heat loss per length and kelvin, rough: 2 W/(m K)
Liner heating, upper bound: 4.55 K
Liner heating, heat-flow solution: 4.31 K
Effective diffusivity at test, rough: 6e-13 cm2/s
Activation energy, rough: 0.9 eV
Slowest decay time at test: 6.55 days
Use temperature: 378 K
Copper resistivity at use, rough: 2.7 uohm cm
Initial tension at use, rough: 200 MPa
Thermal dR/R0 at use, if saturated: 530.6 %
Slowest decay time at use: 143 years
no test failed
```
